# Static COHSEX from GW and the Local Coulomb-Hole Potential: test program

```python
"""Static COHSEX tested on a one-dimensional model with four electrons.

Result under test: when omega - eps_n is neglected beside the mode energies
Omega_s of the screened interaction W, the GW self-energy becomes
    SEX = -sum_occ phi_i(r) phi_i(r') W(r,r',0)
    COH = delta(r-r') (W - v)(r,r,0) / 2.
Symbols: v bare repulsion, Wp = W - v, w_s(r) potential of RPA mode s,
eps_n and orb[:, n] orbital energies and orbitals (unit vectors on the grid).
The leading error of COH in orbital k is sum_s <k| |grad w_s|^2 |k>/(2 Omega_s^2).
Inputs are in eV and angstrom; the algebra is in atomic units.
"""
import numpy as np
from scipy import constants as const

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e10

# ---------- model ----------
depth_ev, width_a, centre_a, soft_a = 30.0, 1.0, 1.6, 0.5
step_a, half_box_a = 0.2, 10.0
n_side = int(round(half_box_a / step_a))
index = np.arange(-n_side, n_side + 1)
x_a = index * step_a
x = x_a / BOHR
h = step_a / BOHR
n_grid = len(x)
n_occ = 2

# kinetic energy in the sinc basis
diff = index[:, None] - index[None, :]
safe = np.where(diff == 0, 1, diff)
kinetic = np.where(diff == 0, np.pi**2 / 6,
                   (1.0 - 2.0 * (np.abs(diff) % 2)) / safe**2) / h**2
well = -(depth_ev / HARTREE) * (np.cosh((x_a - centre_a) / width_a)**-2
                                + np.cosh((x_a + centre_a) / width_a)**-2)
h0 = kinetic + np.diag(well)
eps, orb = np.linalg.eigh(h0)
homo, lumo = n_occ - 1, n_occ
gap = eps[lumo] - eps[homo]

distance = x[:, None] - x[None, :]
soft = soft_a / BOHR
v = 1.0 / np.sqrt(distance**2 + soft**2)
v_slope = -distance / (distance**2 + soft**2)**1.5

# ---------- RPA modes from the closed-shell eigenvalue problem ----------
pairs = np.concatenate([orb[:, [i]] * orb[:, n_occ:] for i in range(n_occ)], axis=1)
bare = np.concatenate([eps[n_occ:] - eps[i] for i in range(n_occ)])
root = np.sqrt(bare)
coupling = pairs.T @ v @ pairs
omega_sq, vec = np.linalg.eigh(np.diag(bare**2)
                               + 4 * root[:, None] * coupling * root[None, :])
mode = np.sqrt(omega_sq)
rho = np.sqrt(2.0) * pairs @ (root[:, None] * vec / np.sqrt(mode))
w = v @ rho
grad_w = v_slope @ rho


def wp_dyson(freq_squared):
    """W - v by inversion of the Dyson equation, without the modes."""
    p0 = (pairs * (4 * bare / (freq_squared - bare**2))) @ pairs.T
    return np.linalg.solve(np.eye(n_grid) - v @ p0, v) - v


wp0 = wp_dyson(0.0)
wp0_modes = -2 * (w / mode) @ w.T
assert np.allclose(wp0, wp0_modes, atol=1e-8)
hole = 0.5 * np.diag(wp0)


def coh_matrix(energy, scale=1.0):
    """Dynamic Coulomb hole; scale raises all modes at fixed static W."""
    total = np.zeros((n_grid, n_grid))
    for n in range(n_grid):
        weight = scale / (energy - eps[n] - scale * mode)
        total += np.outer(orb[:, n], orb[:, n]) * ((w * weight) @ w.T)
    return total


# ---------- frequency integral against the SEX + COH split ----------
nodes, weights = np.polynomial.legendre.leggauss(100)
nu = (1 + nodes) / (1 - nodes)
d_nu = 2 * weights / (1 - nodes)**2
mid = 0.5 * (eps[homo] + eps[lumo])
energies = [mid, mid - gap / 4]
integral = [np.zeros((n_grid, n_grid)) for _ in energies]
for freq, dfreq in zip(nu, d_nu):
    wp_imag = wp_dyson(-freq**2)
    for target, energy in zip(integral, energies):
        shift = energy - eps
        green = (orb * (shift / (shift**2 + freq**2))) @ orb.T
        target -= dfreq / np.pi * green * wp_imag
split_error = 0.0
for target, energy in zip(integral, energies):
    split = coh_matrix(energy)
    for i in range(n_occ):
        split -= np.outer(orb[:, i], orb[:, i]) * wp_dyson((energy - eps[i])**2)
    split_error = max(split_error, np.abs(split - target).max())
assert split_error < 1e-6

# ---------- the hole becomes local when the modes are very high ----------
high = coh_matrix(mid, 1e6)
local_error = np.abs(high - np.diag(hole)).max() / np.abs(hole).max()
assert local_error < 1e-3   # remainder: highest grid energy over mode energy

# ---------- energy of a screened static probe charge ----------
site = int(np.argmin(np.abs(x_a - centre_a)))
density0 = 2 * (orb[:, :n_occ]**2).sum(axis=1)


def probe_energy(charge):
    """Self-consistent Hartree response to a charge held at one grid point."""
    induced = np.zeros(n_grid)
    for _ in range(150):
        field = v @ induced + charge * v[:, site]
        occ = np.linalg.eigh(h0 + np.diag(field))[1][:, :n_occ]
        new = 2 * (occ**2).sum(axis=1) - density0
        residual = np.abs(new - induced).max()
        induced = induced + 0.3 * (new - induced)
    assert residual < 1e-10
    one_body = 2 * np.trace(occ.T @ h0 @ occ) - 2 * eps[:n_occ].sum()
    return one_body + 0.5 * new @ v @ new + charge * v[site] @ new


q = 0.002
probe = (probe_energy(q) + probe_energy(-q)) / (2 * q**2)
assert abs(probe / hole[site] - 1) < 2e-3   # finite charge

# ---------- orbital matrix elements ----------
assert eps[homo] - eps[0] < mode.min()


def couplings(k):
    return (orb.T @ (orb[:, [k]] * w))**2


def dynamic_parts(k, scale=1.0):
    """Correlation part of SEX, and COH, at the orbital energy."""
    shift = eps[k] - eps[:, None]
    high_mode, strength = scale * mode, scale * couplings(k)
    coh = (strength / (shift - high_mode)).sum()
    sex = (-2 * high_mode * strength / (shift**2 - high_mode**2))[:n_occ].sum()
    return sex, coh


def dynamic_total(k):
    shift = eps[k] - eps[:, None]
    sign = np.where(np.arange(n_grid) < n_occ, 1.0, -1.0)[:, None]
    return (couplings(k) / (shift + sign * mode)).sum()


def exchange_like(k, interaction):
    products = orb[:, :n_occ] * orb[:, [k]]
    return -np.einsum("xi,xy,yi->", products, interaction, products)


def static_parts(k):
    return exchange_like(k, wp0), orb[:, k]**2 @ hole


leading = {}
for k in (0, homo):
    sum_states = (couplings(k) * (eps[:, None] - eps[k])).sum(axis=0)
    gradient = 0.5 * orb[:, k]**2 @ grad_w**2
    leading[k] = (gradient / mode**2).sum()
    assert abs((sum_states / mode**2).sum() / leading[k] - 1) < 1e-3
    norm = orb[:, k]**2 @ w**2
    bound = -(norm**2 / (norm * mode + gradient)).sum()
    assert dynamic_parts(k)[1] <= bound
    if k == homo:
        homo_bound = bound
        mean_excitation = gradient.sum() / norm.sum()
        mean_mode = norm.sum() / (norm / mode).sum()
assert dynamic_parts(0)[1] > static_parts(0)[1]

# ---------- order of the static errors ----------
sex0, coh0 = static_parts(homo)


def static_errors(scale):
    sex, coh = dynamic_parts(homo, scale)
    return sex - sex0, coh - coh0


assert abs(1e4 * static_errors(1e4)[1] / leading[homo] - 1) < 5e-3
assert abs(static_errors(10)[0] / static_errors(100)[0] / 100 - 1) < 1e-2

# ---------- closure sum, state by state ----------
products = orb * orb[:, [homo]]
terms = 0.5 * np.einsum("xn,xy,yn->n", products, wp0, products)
partial = np.cumsum(terms)
assert abs(partial[-1] - coh0) < 1e-9
assert abs(partial[n_occ - 1] - coh0) > 1e-3


def show(label, value, unit="eV", digits=3):
    print(f"{label}: {value:.{digits}f} {unit}")


print(f"electrons: {2 * n_occ}, grid points and orbitals: {n_grid}")
print(f"well depth: {depth_ev:.1f} eV, width: {width_a:.1f} angstrom")
print(f"well centres: +-{centre_a:.1f}, softening: {soft_a:.1f} angstrom")
print(f"grid step: {step_a:.1f}, half box: {half_box_a:.1f} angstrom")
for k in range(4):
    show(f"orbital energy {k + 1}", eps[k] * HARTREE)
show("HOMO-LUMO gap of the one-body Hamiltonian", gap * HARTREE)
show("lowest RPA mode energy", mode[0] * HARTREE)
show("highest orbital energy on the grid", eps[-1] * HARTREE, digits=1)
show("HOMO: effective mode energy", mean_mode * HARTREE)
show("HOMO: mean excitation energy in COH", mean_excitation * HARTREE)
for point in (0.0, centre_a, 3.0, 5.0):
    j = int(np.argmin(np.abs(x_a - point)))
    show(f"hole potential Wp/2 at {x_a[j]:.1f} angstrom", hole[j] * HARTREE)
show("probe energy / q^2 at well centre", probe * HARTREE)
for count in (2, 4, 8, 16, 32, n_grid):
    show(f"HOMO static COH, {count} states", partial[count - 1] * HARTREE)
for name, k in (("lowest", 0), ("HOMO", homo)):
    s_sex, s_coh = static_parts(k)
    d_sex, d_coh = dynamic_parts(k)
    show(f"{name}: SEX correlation part, static", s_sex * HARTREE)
    show(f"{name}: SEX correlation part, dynamic", d_sex * HARTREE)
    show(f"{name}: COH static", s_coh * HARTREE)
    show(f"{name}: COH dynamic", d_coh * HARTREE)
    show(f"{name}: leading COH correction", leading[k] * HARTREE)
show("HOMO: convexity upper bound on COH", homo_bound * HARTREE)
show("HOMO: COH static, converted", coh0, "hartree", 5)
for name, k in (("HOMO", homo), ("LUMO", lumo)):
    show(f"{name}: bare exchange", exchange_like(k, v) * HARTREE)
    show(f"{name}: correlation, COHSEX", sum(static_parts(k)) * HARTREE)
    show(f"{name}: correlation, dynamic GW", dynamic_total(k) * HARTREE)
for scale in (1, 10, 100):
    e_sex, e_coh = static_errors(scale)
    print(f"modes x{scale}: dynamic - static, SEX {e_sex * HARTREE:.3e} eV, "
          f"COH {e_coh * HARTREE:.3e} eV")
print(f"largest split error: {split_error * HARTREE:.1e} eV")
print(f"relative nonlocal remainder, modes x1e6: {local_error:.1e}")
print("all tests passed")
```

Output:

```
electrons: 4, grid points and orbitals: 101
well depth: 30.0 eV, width: 1.0 angstrom
well centres: +-1.6, softening: 0.5 angstrom
grid step: 0.2, half box: 10.0 angstrom
orbital energy 1: -21.604 eV
orbital energy 2: -21.192 eV
orbital energy 3: -9.132 eV
orbital energy 4: -5.937 eV
HOMO-LUMO gap of the one-body Hamiltonian: 12.060 eV
lowest RPA mode energy: 13.372 eV
highest orbital energy on the grid: 919.0 eV
HOMO: effective mode energy: 26.800 eV
HOMO: mean excitation energy in COH: 21.929 eV
hole potential Wp/2 at 0.0 angstrom: -1.976 eV
hole potential Wp/2 at 1.6 angstrom: -1.749 eV
hole potential Wp/2 at 3.0 angstrom: -1.274 eV
hole potential Wp/2 at 5.0 angstrom: -0.045 eV
probe energy / q^2 at well centre: -1.749 eV
HOMO static COH, 2 states: -0.707 eV
HOMO static COH, 4 states: -1.446 eV
HOMO static COH, 8 states: -1.573 eV
HOMO static COH, 16 states: -1.852 eV
HOMO static COH, 32 states: -2.047 eV
HOMO static COH, 101 states: -2.058 eV
lowest: SEX correlation part, static: 1.397 eV
lowest: SEX correlation part, dynamic: 1.398 eV
lowest: COH static: -2.069 eV
lowest: COH dynamic: -1.446 eV
lowest: leading COH correction: 1.284 eV
HOMO: SEX correlation part, static: 1.413 eV
HOMO: SEX correlation part, dynamic: 1.414 eV
HOMO: COH static: -2.058 eV
HOMO: COH dynamic: -1.446 eV
HOMO: leading COH correction: 1.328 eV
HOMO: convexity upper bound on COH: -1.280 eV
HOMO: COH static, converted: -0.07565 hartree
HOMO: bare exchange: -20.180 eV
HOMO: correlation, COHSEX: -0.645 eV
HOMO: correlation, dynamic GW: -0.033 eV
LUMO: bare exchange: -3.266 eV
LUMO: correlation, COHSEX: -0.537 eV
LUMO: correlation, dynamic GW: -0.351 eV
modes x1: dynamic - static, SEX 4.932e-04 eV, COH 6.122e-01 eV
modes x10: dynamic - static, SEX 4.928e-06 eV, COH 1.170e-01 eV
modes x100: dynamic - static, SEX 4.928e-08 eV, COH 1.310e-02 eV
largest split error: 2.1e-13 eV
relative nonlocal remainder, modes x1e6: 1.6e-05
all tests passed
```
